Near-field heat flow between a nitride-coated thermal probe and a nitride layer

Conventions. SI units are used, and fields vary as exp(i k·x − iωt) with ω > 0, so that an absorbing material has Im ε > 0. The in-plane wavevector has magnitude k. Both materials are non-magnetic, isotropic and local, and each fills a half-space until the probe is given a shape in Problem 6. Each body is in equilibrium at its own temperature. The mean thermal energy of an oscillator, without its zero-point part, is

Θ(ω,T) = ħω / [exp(ħω/kBT) − 1].

The electrostatic limit means k ≫ ω/c and k ≫ |√ε| ω/c. The electric field is then −∇φ, and φ varies as exp(±kz) in every uniform region.

Problem 1. How does a surface reflect and absorb an electrostatic wave?

A body with permittivity ε fills z < 0, with vacuum above. Sources higher up send down the potential u exp(kz). Find the reflected potential and the power absorbed per unit area.

Solution. Write the potential as

φ = u [exp(kz) − r exp(−kz)] for z > 0,
φ = u t exp(kz) for z < 0.

Continuity of φ at z = 0 gives 1 − r = t. Continuity of the normal displacement gives 1 + r = εt. Eliminating t,

r = (ε − 1)/(ε + 1).

The p-polarised Fresnel coefficient is r_p = (εκ − κ₁)/(εκ + κ₁), with κ = √(k² − ω²/c²) and κ₁ = √(k² − εω²/c²). For k ≫ ω/c and k ≫ |√ε| ω/c both roots tend to k, and r_p tends to the same r. The electrostatic wave is therefore the large-k limit of the p-polarised evanescent wave.

For the power, use the energy flux φ ∂D/∂t. Its divergence is −E·∂D/∂t, because ∂D/∂t has no divergence. In vacuum D_z = −ε₀ ∂φ/∂z, so the time-averaged upward flux is

S_z = −(1/2) ωε₀ Im(φ* ∂φ/∂z).

At the surface φ* ∂φ/∂z = k|u|² (1 − r*)(1 + r), whose imaginary part is 2k|u|² Im r. The flux points down into the body, and the absorbed power per area is

P_abs = ωε₀ k |u|² Im r.

The imaginary part of r thus measures how well the surface absorbs near fields.

Problem 2. How much heat does one wavevector carry across the gap?

Body 1, at T₁, faces body 2, at T₂, across a vacuum gap d. Their reflection factors are r₁ and r₂. Find the net heat flux per wavevector and frequency.

Solution. The first step is the thermal potential of body 1 alone. Place a test charge sheet σ exp(i k·x − iωt) just above its surface. The sheet's own potential there is σ/(2ε₀k), and the reflected part is −r₁σ/(2ε₀k). The interaction energy per area is σφ, so the force conjugate to φ is −σ. The response of φ to this force has the imaginary part

Im χ = Im r₁/(2ε₀k).

Let S be the two-sided spectral density, defined so that the mean square potential is the integral of S over d²k/(2π)² and over dω/(2π) from −∞ to ∞. The fluctuation-dissipation theorem gives its thermal part as

S = (2Θ₁/ω) Im χ = Θ₁ Im r₁/(ε₀kω).

A real wave of complex amplitude a has mean square |a|²/2. Restricting to ω > 0 doubles the density, so |a|² = 4S per d²k/(2π)² and dω/(2π).

The second step is multiple reflection. Let A be the amplitude of the upward wave at surface 1, and B that of the downward wave at surface 2. Then

A = a − r₁ B exp(−kd),
B = −r₂ A exp(−kd),

and therefore A = a/[1 − r₁r₂ exp(−2kd)].

The third step is absorption. The wave reaching body 2 has amplitude u = A exp(−kd). Inserting it in P_abs with r₂, the factors ωε₀k cancel and the absorbed flux is 𝒯Θ₁, with

𝒯 = 4 Im r₁ Im r₂ exp(−2kd) / |1 − r₁r₂ exp(−2kd)|².

Exchanging the bodies leaves 𝒯 unchanged, so the zero-point parts cancel and the net flux is 𝒯(Θ₁ − Θ₂).

A check on the factor 4: for equal surfaces put p = exp(−2kd). Then

𝒯 = 4(Im r)² / [1/p + |r|⁴p − 2 Re(r²)].

The sum 1/p + |r|⁴p has the minimum 2|r|², reached at p = 1/|r|². There the bracket equals 4(Im r)², so 𝒯 = 1. No wavevector transmits more than 1. Since p lies below 1 for a finite gap and k > 0, the value 1 is reached when |r| > 1.

Problem 3. What remains after summing over wavevectors?

Integrate 𝒯 over the plane of wavevectors, with r₁ and r₂ independent of k.

Solution. The angular integral turns d²k/(2π)² into k dk/(2π). With x = 2kd,

∫ 𝒯 k dk/(2π) = [Im r₁ Im r₂/(2πd²)] ∫ x e^(−x)/|1 − Re^(−x)|² dx,

where R = r₁r₂ and x runs from 0 to ∞. For real x,

Im[Re^(−x)/(1 − Re^(−x))] = Im R · e^(−x)/|1 − Re^(−x)|².

The remaining integral is thus Im K/Im R, with K = ∫ x Re^(−x)/(1 − Re^(−x)) dx. For |R| < 1 a geometric expansion gives

K = Σ Rⁿ ∫ x e^(−nx) dx = Σ Rⁿ/n² = Li₂(R), n = 1, 2, 3, …

Both K and the dilogarithm Li₂ are analytic in R away from the real axis from 1 to ∞, so the equality extends to |R| > 1. The product R avoids that cut: r₁ and r₂ lie in the upper half-plane, and their phases add to a value strictly between 0 and 2π.

Integrating over dω/(2π) gives the heat flux

q = [1/(4π²d²)] ∫ dω (Θ₁ − Θ₂) F(ω),
F = Im r₁ Im r₂ · Im Li₂(r₁r₂)/Im(r₁r₂),

with ω from 0 to ∞. The whole dependence on the gap is the factor 1/d².

Where Im R passes through zero, R is negative and the ratio is replaced by its limit, the derivative dLi₂/dR = −ln(1 − R)/R. For equal surfaces with r = ib this gives F = ln(1 + b²).

Problem 4. Which frequencies carry the heat between two nitride surfaces?

Represent the nitride by a model with one lattice resonance,

ε = ε∞ (ω_L² − ω² − iγω)/(ω_T² − ω² − iγω).

Find r and F for two equal surfaces.

Solution. Insert ε in r = (ε − 1)/(ε + 1) and separate the constant part:

r = r∞ + A/(ω_s² − ω² − iγω),
r∞ = (ε∞ − 1)/(ε∞ + 1),
A = 2ε∞(ω_L² − ω_T²)/(ε∞ + 1)²,
ω_s² = (ε∞ω_L² + ω_T²)/(ε∞ + 1).

The resonance of r lies at ω_s, where ε would equal −1 without damping. This is the surface phonon frequency of the model. With N = (ω_s² − ω²)² + γ²ω²,

Re r = r∞ + A(ω_s² − ω²)/N,
Im r = Aγω/N.

For equal surfaces Im(r²) = 2 Re r Im r, so

F = [Im r/(2 Re r)] Im Li₂(r²).

All model parameters are assumed: ε∞ = 4, ħω_T = 100 meV, ħω_L = 130 meV and ħγ = 10 meV. They give ħω_s = 125 meV. At this frequency Re r = r∞ = 0.600 and Im r = A/(γω_s) = 1.77. Since Im r exceeds 1, so does |r|. By Problem 2 there is then a wavevector with full transmission, and by Problem 3 the dilogarithm is needed beyond the convergence circle of its power series.

Problem 5. What is the heat transfer coefficient for a small temperature difference?

Define h as the limit of q/(T₁ − T₂) when both temperatures approach T.

Solution. With x = ħω/(kBT), differentiation of Θ gives

∂Θ/∂T = kB (x/2)²/sinh²(x/2).

Since dω = (kBT/ħ) dx,

h = h₀/d²,
h₀ = [kB²T/(4π²ħ)] ∫ (x/2)²/sinh²(x/2) · F dx,

with x from 0 to ∞. The quantity h₀ has the unit W/K and does not depend on the gap.

At T = 300 K the model nitride has h₀ = 1.79 × 10⁻¹² W/K. The band from ħω_s − 2ħγ to ħω_s + 2ħγ supplies 97.8 % of it. More than half of the heat in this model is therefore carried near the surface phonon.

Problem 6. How does the flat-plate result become a probe conductance?

The probe apex is a sphere of radius R_p, with its lowest point at height d above a flat sample. In the proximity approximation each surface ring exchanges heat as if it belonged to parallel plates at the local gap s. Find the conductance G.

Solution. Near the apex the gap at lateral distance ρ is s = d + ρ²/(2R_p). Hence ρ dρ = R_p ds, and

G = ∫ (h₀/s²) 2πρ dρ = 2πR_p h₀ ∫ ds/s² = 2πR_p h₀/d,

with s from d to ∞. Curvature has changed the gap law from 1/d² to 1/d.

The part with s between d and 2d contributes πR_p h₀/d, which is half of G. Since s = 2d occurs at ρ = √(2R_p d), half of the heat passes inside a circle of this radius. It serves as a measure of the lateral resolution.

The parabola can be replaced by the lower hemisphere itself, with s = d + R_p − √(R_p² − ρ²). Then ρ dρ = (R_p + d − s) ds, with s from d to d + R_p, and

G_hemi = 2πh₀ [R_p/d − ln(1 + R_p/d)].

The ratio G_hemi/G = 1 − (d/R_p) ln(1 + R_p/d) tends to 1 when d/R_p tends to 0. The simple form 2πR_p h₀/d is thus the limit of a large radius.

Problem 7. What heat flows from a nitride-coated probe at 5 nm?

A thermal probe coated with silicon nitride stands 5 nm above a silicon nitride layer. The mean temperature is 300 K, and the probe is 10 K hotter than the sample. Take an assumed apex radius of 200 nm and the model nitride of Problem 4 on both sides. Coating and layer are treated as thick enough to act as half-spaces. Find h, G and the heat flow by p-polarised evanescent waves.

Solution. First test the electrostatic limit at ω_s. The ratio ω_s d/c is 0.00316. With retardation kept, the Polder–Van Hove formula for p-polarised evanescent waves has the 𝒯 of Problem 2, with r_p in place of r and κ in place of k in the exponent. Since k dk = κ dκ, the variable y = 2κd turns F into

F_ret = ∫ (Im r_p)² y e^(−y)/|1 − r_p² e^(−y)|² dy,

with y from 0 to ∞. At ω_s and this gap F_ret/F = 0.99999. The two agree to within 1 %, so the electrostatic form serves at the resonance.

The flat-plate coefficient is

h = h₀/d² = 7.16 × 10⁴ W/(m² K).

The probe conductance in the large-radius form is

G = 2πR_p h₀/d = 0.450 nW/K.

The hemisphere formula gives 0.408 nW/K, a fraction 0.907 of this value. The corresponding heat flows for the stated temperature difference are 4.50 nW and 4.08 nW.

The linearisation can be tested too. Inserting Θ at 305 K and 295 K in the flux formula of Problem 3, and dividing by the temperature difference, reproduces h to within one part in a thousand.

In the large-radius form half of the heat passes inside a circle of radius √(2R_p d) = 44.7 nm. Doubling the gap divides h by 4 but G by 2, because the heated area under the curved apex grows in proportion to d.

These values belong to the model nitride and the assumed apex. They hold for local half-spaces, the electrostatic limit and the proximity approximation.